# Polarisation reversal and resistance states in ferroelectric tunnel junctions: a program that tests the result

```python
# Result under test: in a ferroelectric tunnel junction that polarisation reversal
# turns into its mirror image, the zero-bias conductance G obeys G(P) = G(-P).
# Unequal lambda = (screening length)/(electrode permittivity) shifts the mean
# barrier by +-(u1-u2)/2 and gives two states, with
#   ln[G(-P)/G(P)] ~ S(P) - S(-P) ~ kappa0*d*(u1-u2)/phi0   (S: WKB exponent).
# P > 0 points from the left to the right electrode. u1, u2: interface shifts (eV).
# Lengths in nm, energies in eV from the left Fermi level, P/eps0 in V/nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import digamma

q_e, hbar, m_e, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
WAVE = 2 * m_e * q_e / hbar**2 * 1e-18            # k^2 = WAVE * energy, 1/(eV nm^2)
LAND = q_e**3 * m_e / (2 * np.pi**2 * hbar**3) * 1e-12   # S/(um^2 eV)
COUL = q_e / (8 * np.pi * eps0) * 1e9             # e^2/(8 pi eps0), eV nm
P_uC = 8.0                                        # polarisation, uC/cm2
POL = P_uC * 1e-2 / eps0 * 1e-9                   # P/eps0, V/nm

BASE = dict(d=3.0, eps_f=10.0, del_l=0.09, del_r=0.04, eps_l=2.0, eps_r=2.0,
            phi_l=0.8, phi_r=0.8, fermi_l=3.0, fermi_r=3.0, mass=1.0, eps_image=None)


def junction(**changes):
    return {**BASE, **changes}


def interface_shifts(j, pol, bias=0.0):
    """Screening charge/eps0 (V/nm) and the interface shifts u1, u2 (eV)."""
    lam_l, lam_r = j['del_l'] / j['eps_l'], j['del_r'] / j['eps_r']
    film = j['d'] / j['eps_f']
    s = (pol * film + bias + j['phi_r'] - j['phi_l']) / (lam_l + lam_r + film)
    return s, s * lam_l, s * lam_r


def profile(j, pol, bias=0.0, fine=1):
    """Slice widths, potentials, masses and the two bulk band bottoms."""
    _, u1, u2 = interface_shifts(j, pol, bias)
    n, m = 120 * fine, 200 * fine
    t = (np.arange(n) + 0.5) / n * 14.0
    z = (np.arange(m) + 0.5) / m
    bottom_l, bottom_r = -j['fermi_l'], bias - j['fermi_r']
    barrier = (j['phi_l'] + u1) * (1 - z) + (bias + j['phi_r'] - u2) * z
    if j['eps_image']:
        series = -0.5 * (digamma(1 - z) + digamma(1 + z)) - np.euler_gamma
        image = COUL / j['eps_image'] / j['d'] * (0.5 / z + series)
        barrier = barrier - np.minimum(image, j['phi_l'])
    width = np.concatenate([np.full(n, 14 * j['del_l'] / n), np.full(m, j['d'] / m),
                            np.full(n, 14 * j['del_r'] / n)])
    pot = np.concatenate([bottom_l + u1 * np.exp(-t[::-1]), barrier,
                          bottom_r - u2 * np.exp(-t)])
    mass = np.concatenate([np.ones(n), np.full(m, j['mass']), np.ones(n)])
    return width, pot, mass, bottom_l, bottom_r


def scatter(prof, energy, trans=0.0):
    """Transmission and reflection for incidence from the left (full wave)."""
    width, pot, mass, bottom_l, bottom_r = prof
    normal = np.asarray(energy - trans + 0.0)
    k_l = np.sqrt(WAVE * (normal - bottom_l))
    k_r = np.sqrt(WAVE * (normal - bottom_r))
    psi = np.ones_like(k_r, dtype=complex)
    flux = 1j * k_r                               # derivative divided by mass
    for h, u, m in zip(width[::-1], pot[::-1], mass[::-1]):
        k = np.sqrt(WAVE * m * (energy - u - trans / m) + 0j)
        c, s = np.cos(k * h), np.sin(k * h)
        psi, flux = c * psi - m / k * s * flux, k / m * s * psi + c * flux
    incoming = 0.5 * (psi + flux / (1j * k_l))
    reflected = 0.5 * (psi - flux / (1j * k_l))
    return k_r / k_l / abs(incoming)**2, abs(reflected / incoming)**2


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def conductance(j, pol, fine=1):
    """Zero-temperature, zero-bias conductance per area, S/um^2."""
    trans, w = gauss(0.0, min(j['fermi_l'], j['fermi_r']), 64)
    return LAND * np.sum(w * scatter(profile(j, pol, 0.0, fine), 0.0, trans)[0])


def warm_conductance(j, pol, kelvin):
    energy, w = gauss(-1.5, 1.5, 160)
    occupation = 1 / (1 + np.exp(energy / (const.k * kelvin / q_e)))
    return LAND * np.sum(w * occupation * scatter(profile(j, pol), energy)[0])


def current(j, pol, bias):
    """Current per area, A/um^2, positive from left to right, at zero temperature."""
    prof = profile(j, pol, bias)
    total = 0.0
    low, high = min(0.0, bias), max(0.0, bias)
    for a, b, n in ((max(prof[3], prof[4]), low, 64), (low, high, 24)):
        energy, w = gauss(a, b, n)
        supply = np.maximum(bias - energy, 0) - np.maximum(-energy, 0)
        total += np.sum(w * supply * scatter(prof, energy)[0])
    return LAND * total


def log_ratio(j, fine=1):
    return np.log(conductance(j, -POL, fine) / conductance(j, POL, fine))


def wkb_exponent(j, pol):
    _, u1, u2 = interface_shifts(j, pol)
    a, b = j['phi_l'] + u1, j['phi_r'] - u2
    return 4 / 3 * j['d'] * np.sqrt(WAVE) * (b**1.5 - a**1.5) / (b - a)


def poisson_shifts(j, pol, h=0.002):
    """Finite-difference screened Poisson equation, both bulk potentials at zero."""
    n_l, n_f, n_r = (int(round(x / h)) for x in (20*j['del_l'], j['d'], 20*j['del_r']))
    counts = [n_l, n_f, n_r]
    eps = np.repeat([j['eps_l'], j['eps_f'], j['eps_r']], counts)
    screen = np.repeat([j['eps_l']/j['del_l']**2, 0.0, j['eps_r']/j['del_r']**2], counts)
    p_cell = np.repeat([0.0, pol, 0.0], counts)
    diag = (eps[1:] + eps[:-1]) / h + 0.5 * h * (screen[1:] + screen[:-1])
    band = np.zeros((3, diag.size))
    band[1] = diag
    band[0, 1:] = band[2, :-1] = -eps[1:-1] / h
    volt = solve_banded((1, 1), band, -(p_cell[1:] - p_cell[:-1]))
    return -volt[n_l - 1], volt[n_l + n_f - 1]


def nonlinear_mean_shift(j, pol):
    """Mean barrier shift with free-electron-shaped nonlinear screening."""
    fermi = j['fermi_l']

    def surface_energy(s, lam):
        target = 0.75 * (s * lam / fermi)**2
        span = (0.0, 0.9) if s >= 0 else (-0.9, 0.0)
        return fermi * brentq(lambda v: v - 0.4*(1 - (1 - v)**2.5) - target, *span)

    lam_l, lam_r = j['del_l'] / j['eps_l'], j['del_r'] / j['eps_r']
    s = brentq(lambda x: surface_energy(-x, lam_r) - surface_energy(x, lam_l)
               - (x - pol) * j['d'] / j['eps_f'], min(0, pol), max(0, pol))
    return 0.5 * (surface_energy(s, lam_l) + surface_energy(-s, lam_r))


real = junction()
sym = junction(del_l=0.065, del_r=0.065)          # same total screening, same tilt
s0, u1, u2 = interface_shifts(real, POL)
phi0 = real['phi_l']

# Electrostatics: closed form against the differential equation.
num1, num2 = poisson_shifts(real, POL)
assert abs(num1 / u1 - 1) < 2e-3 and abs(num2 / u2 - 1) < 2e-3

# Scattering solver: rectangular barrier, flux conservation, reciprocity.
e_test = np.linspace(-2.0, 0.5, 9)
k2, kap2 = WAVE * (e_test + 3.0), WAVE * (phi0 - e_test)
exact = 1 / (1 + (k2 + kap2)**2 * np.sinh(np.sqrt(kap2) * 3.0)**2 / (4 * k2 * kap2))
assert np.allclose(scatter(profile(sym, 0.0), e_test)[0], exact, rtol=1e-8)
rng = np.random.default_rng(3)
rough = (rng.uniform(0.01, 0.05, 60), rng.uniform(-2, 1, 60),
         rng.uniform(0.5, 2, 60), -3.0, -2.0)
mirrored = (rough[0][::-1], rough[1][::-1], rough[2][::-1], rough[4], rough[3])
e_rough = np.linspace(-1.5, 0.0, 12)
t_lr, r_lr = scatter(rough, e_rough)
t_rl, _ = scatter(mirrored, e_rough)
assert np.allclose(t_lr + r_lr, 1, atol=1e-8)
assert np.allclose(t_lr, t_rl, rtol=1e-8)

# Mirror-symmetric junction: one conductance, also with image force and warmth.
g_sym_p, g_sym_m = conductance(sym, POL), conductance(sym, -POL)
g_flat = conductance(sym, 0.0)
assert abs(g_sym_p / g_sym_m - 1) < 1e-8
assert abs(g_sym_p / g_flat - 1) > 0.01           # the tilt itself does matter
assert abs(log_ratio(junction(del_l=0.065, del_r=0.065, eps_image=5.0))) < 1e-8
assert abs(warm_conductance(sym, POL, 300) / warm_conductance(sym, -POL, 300) - 1) < 1e-8

# Finite bias: only the relation with reversed voltage survives.
bias = 0.2
i_pp, i_mp, i_mm = current(sym, POL, bias), current(sym, -POL, bias), current(sym, -POL, -bias)
assert abs(i_pp / -i_mm - 1) < 1e-8
assert abs(i_pp / i_mp - 1) > 0.01
small = 0.002
slope = (current(real, POL, small) - current(real, POL, -small)) / (2 * small)
g_p, g_m = conductance(real, POL), conductance(real, -POL)
assert abs(slope / g_p - 1) < 2e-3

# Unequal screening: two states, sign, size, and growth with thickness.
ln_full = np.log(g_m / g_p)
s_p, s_m = wkb_exponent(real, POL), wkb_exponent(real, -POL)
ln_wkb = s_p - s_m
kappa0 = np.sqrt(WAVE * phi0)
ln_first = kappa0 * real['d'] * (u1 - u2) / phi0
assert ln_full > 1
assert abs(ln_full / ln_wkb - 1) < 0.2            # prefactors are outside the exponent
assert abs(ln_first / ln_wkb - 1) < 0.1
thick = junction(d=6.0)
ln_thick = log_ratio(thick)
ln_thick_wkb = wkb_exponent(thick, POL) - wkb_exponent(thick, -POL)
assert abs((ln_thick - ln_thick_wkb) - (ln_full - ln_wkb)) < 0.1
swapped = junction(del_l=0.04, del_r=0.09)
assert abs(log_ratio(swapped) + ln_full) < 1e-8
ln_half = log_ratio(junction(del_l=0.0775, del_r=0.0525))
assert abs(ln_half / ln_full - 0.5) < 0.05
shift_fine = log_ratio(real, 2) - ln_full
assert abs(shift_fine) < 0.01

# Controls: one other asymmetry at a time, with equal lambda.
ln_tail = log_ratio(junction(del_l=0.065, del_r=0.0325, eps_r=1.0))
ln_fermi = log_ratio(junction(del_l=0.065, del_r=0.065, fermi_r=6.0))
ln_work = log_ratio(junction(del_l=0.065, del_r=0.065, phi_l=0.9, phi_r=0.7))
assert abs(ln_tail) < 0.1 * ln_full
assert 0.005 < abs(ln_fermi) < 0.25 * ln_full
assert abs(ln_work) > 0.01

# The tunnelling band alone must not screen better than the assumed electrodes.
density = (WAVE * real['fermi_l'])**1.5 / (3 * np.pi**2) * 1e27
ceiling = np.sqrt(2 * eps0 * real['eps_l'] * real['fermi_l'] / (3 * density * q_e)) * 1e9
assert max(real['del_l'], real['del_r']) < ceiling

# Sizes of neglected effects.
warm_p, warm_m = warm_conductance(real, POL, 300), warm_conductance(real, -POL, 300)
r_light = np.exp(log_ratio(junction(mass=0.5)))
r_heavy = np.exp(log_ratio(junction(mass=2.0)))
r_image = np.exp(log_ratio(junction(eps_image=5.0)))
contrast_nl = nonlinear_mean_shift(real, POL) - nonlinear_mean_shift(real, -POL)
r_imprint = conductance(sym, -POL) / conductance(sym, 1.1 * POL)
depol = (s0 - POL) / real['eps_f']

print(f"Film thickness {real['d']:.1f} nm, background permittivity {real['eps_f']:.0f}")
print(f"Polarisation {P_uC:.1f} uC/cm2, P/eps0 = {POL:.3f} V/nm")
print(f"Bare barrier {phi0:.2f} eV, Fermi energy {real['fermi_l']:.1f} eV, free mass")
print(f"Screening lengths left {real['del_l']:.3f} nm, right {real['del_r']:.3f} nm")
print(f"Electrode permittivity, both: {real['eps_l']:.1f}")
print(f"Thomas-Fermi length of tunnelling band alone: {ceiling:.4f} nm")
print(f"Screening charge {s0 / POL * P_uC:.3f} uC/cm2, fraction of P {s0 / POL:.4f}")
print(f"Interface shifts u1 = {u1:.4f} eV, u2 = {u2:.4f} eV")
print(f"Same from Poisson grid: {num1:.4f} eV, {num2:.4f} eV")
print(f"+P barrier edges left {phi0+u1:.4f} eV, right {phi0-u2:.4f} eV")
print(f"-P barrier edges left {phi0-u1:.4f} eV, right {phi0+u2:.4f} eV")
print(f"Mean barrier +P {phi0+(u1-u2)/2:.4f} eV, -P {phi0-(u1-u2)/2:.4f} eV")
print(f"Depolarising field in film {depol * 10:.3f} MV/cm")
print(f"Symmetric control: both screening lengths {sym['del_l']:.3f} nm")
print(f"Symmetric G(+P) = {g_sym_p:.5e} S/um2, G(-P) = {g_sym_m:.5e} S/um2")
print(f"Symmetric |G(+P)/G(-P) - 1| = {abs(g_sym_p/g_sym_m-1):.1e}")
print(f"Symmetric G at P = 0: {g_flat:.5e} S/um2")
print(f"Symmetric at {bias:.1f} V: I(+P) = {i_pp:.4e}, I(-P) = {i_mp:.4e} A/um2")
print(f"Symmetric at -{bias:.1f} V: I(-P) = {i_mm:.4e} A/um2")
print(f"Unequal electrodes G(+P) = {g_p:.4e} S/um2, G(-P) = {g_m:.4e} S/um2")
print(f"Resistance-area +P {1/g_p:.4e} ohm um2, -P {1/g_m:.4e} ohm um2")
print(f"Resistance ratio R(+P)/R(-P) = {g_m/g_p:.3f}, its log {ln_full:.4f}")
print(f"Small-bias slope I/V for +P: {slope:.4e} S/um2")
print(f"kappa0 = {kappa0:.4f} 1/nm")
print(f"WKB exponents S(+P) = {s_p:.4f}, S(-P) = {s_m:.4f}")
print(f"Log ratio: WKB {ln_wkb:.4f}, first order {ln_first:.4f}")
print(f"At {thick['d']:.0f} nm: log ratio full {ln_thick:.4f}, WKB {ln_thick_wkb:.4f}")
print(f"Log ratio at half the difference of lengths: {ln_half:.4f}")
print(f"Shift of log ratio when slices are halved: {shift_fine:.1e}")
print(f"Log ratio, lengths 0.065/0.0325 nm but equal delta/eps: {ln_tail:.4f}")
print(f"Log ratio, equal lambda, Fermi energies 3 and 6 eV: {ln_fermi:.4f}")
print(f"Log ratio, equal lambda, barriers 0.9 and 0.7 eV: {ln_work:.4f}")
print(f"300 K: G(+P) = {warm_p:.4e}, G(-P) = {warm_m:.4e} S/um2")
print(f"300 K: resistance ratio {warm_m/warm_p:.3f}")
print(f"Resistance ratio, barrier mass 0.5: {r_light:.3f}, mass 2: {r_heavy:.3f}")
print(f"Resistance ratio with image force (permittivity 5): {r_image:.3f}")
print(f"Mean-barrier contrast linear {u1-u2:.4f} eV, nonlinear {contrast_nl:.4f} eV")
print(f"Symmetric, |P| 10% larger in +P state: G(-P)/G(+P) = {r_imprint:.4f}")
print("success")
```

Output:

```
Film thickness 3.0 nm, background permittivity 10
Polarisation 8.0 uC/cm2, P/eps0 = 9.035 V/nm
Bare barrier 0.80 eV, Fermi energy 3.0 eV, free mass
Screening lengths left 0.090 nm, right 0.040 nm
Electrode permittivity, both: 2.0
Thomas-Fermi length of tunnelling band alone: 0.0968 nm
Screening charge 6.575 uC/cm2, fraction of P 0.8219
Interface shifts u1 = 0.3342 eV, u2 = 0.1485 eV
Same from Poisson grid: 0.3342 eV, 0.1485 eV
+P barrier edges left 1.1342 eV, right 0.6515 eV
-P barrier edges left 0.4658 eV, right 0.9485 eV
Mean barrier +P 0.8928 eV, -P 0.7072 eV
Depolarising field in film -1.609 MV/cm
Symmetric control: both screening lengths 0.065 nm
Symmetric G(+P) = 3.31380e-11 S/um2, G(-P) = 3.31380e-11 S/um2
Symmetric |G(+P)/G(-P) - 1| = 5.6e-16
Symmetric G at P = 0: 3.13783e-11 S/um2
Symmetric at 0.2 V: I(+P) = 9.6253e-12, I(-P) = 1.0442e-11 A/um2
Symmetric at -0.2 V: I(-P) = -9.6253e-12 A/um2
Unequal electrodes G(+P) = 7.8085e-12 S/um2, G(-P) = 1.5123e-10 S/um2
Resistance-area +P 1.2806e+11 ohm um2, -P 6.6125e+09 ohm um2
Resistance ratio R(+P)/R(-P) = 19.367, its log 2.9636
Small-bias slope I/V for +P: 7.8089e-12 S/um2
kappa0 = 4.5823 1/nm
WKB exponents S(+P) = 28.9555, S(-P) = 25.7212
Log ratio: WKB 3.2343, first order 3.1902
At 6 nm: log ratio full 6.8033, WKB 7.1221
Log ratio at half the difference of lengths: 1.4796
Shift of log ratio when slices are halved: 1.0e-04
Log ratio, lengths 0.065/0.0325 nm but equal delta/eps: -0.0099
Log ratio, equal lambda, Fermi energies 3 and 6 eV: 0.0704
Log ratio, equal lambda, barriers 0.9 and 0.7 eV: -0.0840
300 K: G(+P) = 1.0360e-11, G(-P) = 2.1693e-10 S/um2
300 K: resistance ratio 20.939
Resistance ratio, barrier mass 0.5: 8.248, mass 2: 69.057
Resistance ratio with image force (permittivity 5): 23.869
Mean-barrier contrast linear 0.1857 eV, nonlinear 0.1857 eV
Symmetric, |P| 10% larger in +P state: G(-P)/G(+P) = 0.9885
success
```
